# Why Fock exchange leaves the continuity equation of the total density intact: test program

```python
"""Continuity equation with nonlocal Fock exchange: numerical test.

Result under test: d n/dt + d j/dx = 0 for the total density when the
exchange operator is built from the instantaneous density matrix.
Frozen exchange and a fixed nonlocal projector leave a local source.

Rydberg units: hbar=1, mass=1/2, e^2=2; length in bohr (a0), energy in Ry,
time in hbar/Ry. Model: four electrons in one dimension, closed shells.
n: density of both spins, j: current of both spins, the sum over orbitals of
4 f Im(psi* dpsi/dx) with f the occupation per spin,
P(x,x'): density matrix of one spin, W(x,x'): electron repulsion.
"""
import numpy as np
from scipy import constants as const

# Fourier grid and model
num_points, dx = 101, 0.2
x = (np.arange(num_points) - num_points // 2) * dx
wave_numbers = 2 * np.pi * np.fft.fftfreq(num_points, dx)
derivative = np.fft.ifft(
    1j * wave_numbers[:, None] * np.fft.fft(np.eye(num_points), axis=0),
    axis=0).real
kinetic = -derivative @ derivative
kinetic = (kinetic + kinetic.T) / 2
trap_strength, bump_height, softening = 1.0, 2.0, 1.0
external = trap_strength * x**2 + bump_height * np.exp(-(x - 1)**2)
separation = x[:, None] - x[None, :]
W = 2 / np.sqrt(separation**2 + softening**2)
kick, dt, num_steps = 0.5, 0.002, 500

projector_strength = 1.0
beta = np.exp(-x**2)
beta /= np.sqrt(np.sum(beta**2) * dx)
projector = projector_strength * np.outer(beta, beta)
no_projector = np.zeros_like(projector)


def ground_state(fixed_nonlocal):
    """Closed-shell Hartree-Fock for four electrons."""
    P = np.zeros((num_points, num_points))
    for _ in range(1000):
        density = 2 * np.diag(P)
        fock = (kinetic + np.diag(external + dx * W @ density)
                + dx * (fixed_nonlocal - W * P))
        energies, vectors = np.linalg.eigh(fock)
        orbitals = vectors / np.sqrt(dx)
        P_new = orbitals[:, :2] @ orbitals[:, :2].T
        change = np.max(abs(P_new - P))
        if change < 1e-11:
            return energies, orbitals, P_new
        P = 0.6 * P + 0.4 * P_new
    raise AssertionError("self-consistent field did not converge")


def propagate(start, occ, occ_exchange=None, exchange_kernel=W,
              frozen_exchange=None, fixed_nonlocal=no_projector):
    """Runge-Kutta propagation; returns the local balance of each orbital."""
    occ = np.array(occ, dtype=float)
    occ_x = occ if occ_exchange is None else np.array(occ_exchange, float)

    def rate(psi):
        density = 2 * abs(psi)**2 @ occ
        if frozen_exchange is None:
            exchange = -exchange_kernel * ((psi * occ_x) @ psi.conj().T)
        else:
            exchange = frozen_exchange
        local = external + dx * W @ density
        return -1j * (kinetic @ psi + local[:, None] * psi
                      + dx * (exchange + fixed_nonlocal) @ psi)

    psi = start * np.exp(1j * kick * x)[:, None]
    frames = []
    for step in range(num_steps + 3):
        if step >= num_steps - 2:
            frames.append(psi.copy())
        k1 = rate(psi)
        k2 = rate(psi + dt * k1 / 2)
        k3 = rate(psi + dt * k2 / 2)
        k4 = rate(psi + dt * k3)
        psi = psi + dt * (k1 + 2 * k2 + 2 * k3 + k4) / 6
    dens = [2 * occ * abs(frame)**2 for frame in frames]
    density_rate = (dens[0] - 8*dens[1] + 8*dens[3] - dens[4]) / (12 * dt)
    middle = frames[2]
    current = 4 * occ * np.imag(middle.conj() * (derivative @ middle))
    return middle, density_rate, current, density_rate + derivative @ current


def oscillator_sum(energies, orbitals, exchange_response):
    """Singlet linear response in the full particle-hole space of the grid."""
    occupied, virtual = orbitals[:, :2], orbitals[:, 2:]
    ov = np.einsum('xi,xa->xia', occupied, virtual)
    size = ov.shape[1] * ov.shape[2]
    flat = ov.reshape(num_points, size)
    coulomb = dx**2 * flat.T @ W @ flat
    gaps = (energies[None, 2:] - energies[:2, None]).ravel()
    plus = np.diag(gaps) + 4 * coulomb
    minus = np.diag(gaps)
    if exchange_response:
        oo = np.einsum('xi,xj->xij', occupied, occupied)
        vv = np.einsum('xa,xb->xab', virtual, virtual)
        potential = np.einsum('xy,yij->xij', W, oo)
        direct = dx**2 * np.einsum('xij,xab->iajb', potential, vv,
                                   optimize=True).reshape(size, size)
        shape = (2, num_points - 2, 2, num_points - 2)
        crossed = coulomb.reshape(shape).transpose(0, 3, 2, 1)
        crossed = crossed.reshape(size, size)
        plus = plus - direct - crossed
        minus = minus - direct + crossed
    values, vectors = np.linalg.eigh(minus)
    assert values[0] > 0
    root = (vectors * np.sqrt(values)) @ vectors.T
    omega_squared, modes = np.linalg.eigh(root @ plus @ root)
    assert omega_squared[0] > 0
    dipoles = dx * (x @ flat)
    strengths = 2 * (dipoles @ root @ modes)**2
    return np.sqrt(omega_squared[0]), strengths[0], np.sum(strengths)


def peak(values):
    return np.max(abs(values))


energies, orbitals, P0 = ground_state(no_projector)
energies_v, orbitals_v, P0_v = ground_state(projector)
full = propagate(orbitals[:, :2], [1, 1])
frozen = propagate(orbitals[:, :2], [1, 1], frozen_exchange=-W * P0)
nonlocal_case = propagate(orbitals_v[:, :2], [1, 1],
                          fixed_nonlocal=projector)
cases = [("full", full), ("frozen", frozen), ("projector", nonlocal_case)]
total_source = {name: data[3].sum(axis=1) for name, data in cases}

# Total continuity holds although each orbital has a source
tolerance = 1e-6  # finite time step in propagation and differencing
assert peak(total_source["full"]) < tolerance
psi = full[0]


def first_orbital_source(pair):
    potential = dx * W @ (pair[:, 1].conj() * pair[:, 0])
    return -4 * np.imag(pair[:, 0].conj() * pair[:, 1] * potential)


orbital_source = first_orbital_source(psi)
assert peak(full[3][:, 0] - orbital_source) < tolerance
assert peak(full[3][:, 1] + orbital_source) < tolerance
assert peak(orbital_source) > 1e-3
rotation = np.array([[1, -1], [1, 1]]) / np.sqrt(2)
rotated_source = first_orbital_source(psi @ rotation)
assert peak(rotated_source - orbital_source) > 0.1 * peak(orbital_source)

# Derived sources against the balance measured from propagation
P_frozen = frozen[0] @ frozen[0].conj().T
source_frozen = -4 * dx * np.sum(W * P0 * np.imag(P_frozen.T), axis=1)
overlaps = dx * beta @ nonlocal_case[0]
source_projector = 4 * projector_strength * beta * np.sum(
    np.imag(nonlocal_case[0].conj() * overlaps), axis=1)
for name, formula in [("frozen", source_frozen),
                      ("projector", source_projector)]:
    assert peak(total_source[name] - formula) < tolerance
    assert peak(formula) > 1e-3
    assert abs(np.sum(total_source[name]) * dx) < tolerance

# In one dimension the added nonlocal current restores the balance
extra_current = -dx * np.cumsum(source_projector)
extra_current += dx * source_projector / 2
left_rate = dx * (np.cumsum(nonlocal_case[1].sum(axis=1))
                  - nonlocal_case[1].sum(axis=1) / 2)
ordinary_current = nonlocal_case[2].sum(axis=1)
# trapezoidal partial integrals have an error of order dx^2
assert peak(left_rate + ordinary_current + extra_current) < 0.05

# Dipole balance, from the densities and currents alone
dipole_defect = {}
for name, data in cases:
    dipole_rate = dx * np.sum(x * data[1].sum(axis=1))
    dipole_defect[name] = dipole_rate - dx * np.sum(data[2])
assert abs(dipole_defect["full"]) < tolerance
assert abs(dipole_defect["frozen"] - dx * x @ source_frozen) < tolerance
assert abs(dipole_defect["projector"] - dx * x @ source_projector) < tolerance
exchange_commutator = W * P0 * separation
transition_commutator = dx**2 * (
    orbitals[:, 2:8].T @ exchange_commutator @ orbitals[:, :2])
assert peak(transition_commutator) > 1e-3

# Fractional occupations with scaled, screened exchange
fractions = [1.0, 0.7, 0.3]
screened = 0.25 * W * np.exp(-separation**2 / 4)
matched = propagate(orbitals[:, :3], fractions, exchange_kernel=screened)
mismatched = propagate(orbitals[:, :3], fractions,
                       occ_exchange=[1, 1, 0], exchange_kernel=screened)
matched_peak = peak(matched[3].sum(axis=1))
mismatched_peak = peak(mismatched[3].sum(axis=1))
assert matched_peak < tolerance
assert mismatched_peak > 1e-4

# Oscillator-strength sums from diagonalization against double integrals
response_full = oscillator_sum(energies, orbitals, True)
response_frozen = oscillator_sum(energies, orbitals, False)
response_projector = oscillator_sum(energies_v, orbitals_v, True)
electron_number = 2 * dx * np.trace(P0)
exchange_excess = dx**2 * np.sum(W * P0**2 * separation**2)
projector_change = -dx**2 * np.sum(projector * P0_v * separation**2)
assert abs(response_full[2] - electron_number) < 1e-6
assert abs(response_frozen[2] - electron_number - exchange_excess) < 1e-6
assert abs(response_projector[2] - electron_number - projector_change) < 1e-6
assert exchange_excess > 1e-3 and abs(projector_change) > 1e-3

time_fs = const.hbar / (const.Rydberg * const.h * const.c) * 1e15
bohr_angstrom = const.physical_constants["Bohr radius"][0] * 1e10
source_unit = "Ry/(hbar a0)"
print(f"electrons: {electron_number:.6f}")
print(f"trap coefficient: {trap_strength:.1f} Ry/a0^2")
print(f"bump height: {bump_height:.1f} Ry")
print(f"interaction softening: {softening:.1f} a0")
print(f"projector strength: {projector_strength:.1f} Ry")
print(f"kick: {kick:.1f} 1/a0")
print(f"grid spacing: {dx:.1f} a0; points: {num_points}")
print(f"time step: {dt:.3f} hbar/Ry")
print(f"observation time: {num_steps * dt:.3f} hbar/Ry")
print(f"occupied energies, no projector: {energies[0]:.5f}, "
      f"{energies[1]:.5f} Ry")
print(f"occupied energies, projector: {energies_v[0]:.5f}, "
      f"{energies_v[1]:.5f} Ry")
print(f"Local balance; rates and sources in {source_unit}")
for name, data in cases:
    for position in (-1.0, 0.0, 1.0):
        index = np.argmin(abs(x - position))
        rate_here = data[1].sum(axis=1)[index]
        divergence = (derivative @ data[2].sum(axis=1))[index]
        print(f"{name}, x={position:+.1f} a0: dn/dt={rate_here:+.6f}, "
              f"dj/dx={divergence:+.6f}, sum={rate_here+divergence:+.6f}")
for name, data in cases:
    print(f"{name}: peak total source = {peak(total_source[name]):.3e} "
          f"{source_unit}")
    print(f"{name}: integrated source = "
          f"{dx * np.sum(total_source[name]):.2e} Ry/hbar")
    print(f"{name}: dipole-rate defect = {dipole_defect[name]:.6f} a0 Ry/hbar")
print(f"full: peak source of orbital 1 = {peak(full[3][:, 0]):.6f} "
      f"{source_unit}")
print(f"full: peak source of orbital 2 = {peak(full[3][:, 1]):.6f} "
      f"{source_unit}")
print(f"rotated orbital 1 peak source = {peak(rotated_source):.6f} "
      f"{source_unit}")
print(f"largest tested transition element of [K,x] = "
      f"{peak(transition_commutator):.6f} Ry a0")
print(f"fractional, matched: peak source = {matched_peak:.3e} {source_unit}")
print(f"fractional, mismatched: peak source = {mismatched_peak:.3e} "
      f"{source_unit}")
print(f"oscillator sum, full exchange response: {response_full[2]:.6f}")
print(f"oscillator sum, frozen exchange: {response_frozen[2]:.6f}")
print(f"frozen-exchange excess from integral: {exchange_excess:.6f}")
print(f"oscillator sum, projector: {response_projector[2]:.6f}")
print(f"projector change from integral: {projector_change:.6f}")
print(f"lowest full-response excitation: {response_full[0]:.6f} Ry")
print(f"its oscillator strength: {response_full[1]:.6f}")
print(f"projector peak source, converted: "
      f"{peak(source_projector)/(time_fs*bohr_angstrom):.4f} 1/(fs angstrom)")
print("tests ok")
```

Printed output:

```
electrons: 4.000000
trap coefficient: 1.0 Ry/a0^2
bump height: 2.0 Ry
interaction softening: 1.0 a0
projector strength: 1.0 Ry
kick: 0.5 1/a0
grid spacing: 0.2 a0; points: 101
time step: 0.002 hbar/Ry
observation time: 1.000 hbar/Ry
occupied energies, no projector: 5.56589, 7.50815 Ry
occupied energies, projector: 6.22366, 7.59980 Ry
Local balance; rates and sources in Ry/(hbar a0)
full, x=-1.0 a0: dn/dt=+0.225201, dj/dx=-0.225201, sum=-0.000000
full, x=+0.0 a0: dn/dt=-0.407561, dj/dx=+0.407561, sum=+0.000000
full, x=+1.0 a0: dn/dt=+0.039630, dj/dx=-0.039630, sum=-0.000000
frozen, x=-1.0 a0: dn/dt=+0.537147, dj/dx=-0.431584, sum=+0.105563
frozen, x=+0.0 a0: dn/dt=+0.158160, dj/dx=+0.020163, sum=+0.178323
frozen, x=+1.0 a0: dn/dt=-0.215611, dj/dx=+0.073467, sum=-0.142144
projector, x=-1.0 a0: dn/dt=+0.104839, dj/dx=-0.205022, sum=-0.100182
projector, x=+0.0 a0: dn/dt=-0.359640, dj/dx=+0.453253, sum=+0.093613
projector, x=+1.0 a0: dn/dt=+0.202759, dj/dx=-0.184534, sum=+0.018225
full: peak total source = 1.404e-09 Ry/(hbar a0)
full: integrated source = -6.43e-10 Ry/hbar
full: dipole-rate defect = 0.000000 a0 Ry/hbar
frozen: peak total source = 4.621e-01 Ry/(hbar a0)
frozen: integrated source = -5.40e-10 Ry/hbar
frozen: dipole-rate defect = -1.667580 a0 Ry/hbar
projector: peak total source = 1.127e-01 Ry/(hbar a0)
projector: integrated source = -5.68e-10 Ry/hbar
projector: dipole-rate defect = 0.126976 a0 Ry/hbar
full: peak source of orbital 1 = 0.039627 Ry/(hbar a0)
full: peak source of orbital 2 = 0.039627 Ry/(hbar a0)
rotated orbital 1 peak source = 0.152505 Ry/(hbar a0)
largest tested transition element of [K,x] = 0.999248 Ry a0
fractional, matched: peak source = 3.715e-09 Ry/(hbar a0)
fractional, mismatched: peak source = 6.098e-03 Ry/(hbar a0)
oscillator sum, full exchange response: 4.000000
oscillator sum, frozen exchange: 6.313913
frozen-exchange excess from integral: 2.313913
oscillator sum, projector: 3.698515
projector change from integral: -0.301485
lowest full-response excitation: 1.705280 Ry
its oscillator strength: 3.779841
projector peak source, converted: 4.4027 1/(fs angstrom)
tests ok
```
